MARGIN NOTES ON GRAND-CANONICAL TWIST AVERAGING FOR INDEPENDENT ELECTRONS

The line under comment: "Fill every orbital below μ at each twist and average over all twists. The mean electron number, the mean band energy and the momentum occupations are then those of the infinite crystal, for any size of cell."

CONVENTIONS

The electrons do not interact. Each has the Hamiltonian h = −ħ²∇²/(2m) + U(r), where m is the electron mass and U is real, bounded and periodic in the crystal lattice. The temperature is zero and each orbital holds two electrons of opposite spin.

The supercell has volume V and lattice vectors L. Its reciprocal vectors G satisfy G·L = 2π × integer. A twist θ is a wave vector that sets the boundary condition

ψ(r + L) = exp(iθ·L) ψ(r).

Replacing θ by θ + G leaves this condition unchanged. All distinct twists therefore lie in one cell Z of the supercell's reciprocal lattice, with volume (2π)³/V. Z is taken half-open, so that of two equivalent boundary points it contains one. The twist average is

⟨A⟩ = V/(2π)³ ∫_Z d³θ A(θ).

The chemical potential μ is that of the infinite crystal and is the same at every twist. The step function Θ(x) is 1 for x > 0 and 0 for x < 0. The Fermi surface is taken to fill no volume in k-space, so the value Θ(0) does not matter to any integral.

Bulk values of N and E below refer to a volume V of the infinite crystal.

FIRST ROUTE: TILING k-SPACE

Note 1, on "the orbitals at a twist".
Let the supercell contain M primitive cells. Primitive translations commute with h and preserve the twist condition, so the orbitals at twist θ can be chosen as Bloch orbitals with band index b, wave vector k and energy ε_b(k). Such an orbital acquires the factor exp(ik·L) under the translation L. It satisfies the twist condition when exp(i(k − θ)·L) = 1 for every L, that is, when k = θ + G for some G.

Two such k that differ by a primitive reciprocal vector g label the same orbitals. The vectors g form a sublattice of the vectors G. The primitive zone has M times the volume of Z, so the vectors G fall into M classes modulo g. With one representative G₁, …, G_M from each class, the orbitals at twist θ are those with k = θ + G_j, for j = 1, …, M and all bands b.

Note 2, on "every k is visited once".
Take any wave vector k. The translates Z + G tile k-space without overlap, because Z is a half-open cell. Hence k = θ + G with one θ in Z and one G. That G equals G_j + g with one j and one g. So every k, taken modulo g, appears at exactly one twist and for exactly one j.

The union C of the M pieces Z + G_j is therefore a primitive cell of k-space, possibly cut up differently from the Brillouin zone BZ. A function F(k) with the period of the vectors g has the same integral over both:

∫_Z d³θ Σ_j F(θ + G_j) = ∫_C d³k F(k) = ∫_BZ d³k F(k).

Note 3, on "the mean number and band energy".
At twist θ the cell holds

N(θ) = 2 Σ_b Σ_j Θ(μ − ε_b(θ + G_j)),

and E(θ) is the same sum with the extra factor ε_b(θ + G_j). Both summands have the period of the vectors g. Note 2 gives

⟨N⟩ = V/(4π³) Σ_b ∫_BZ d³k Θ(μ − ε_b(k)),
⟨E⟩ = V/(4π³) Σ_b ∫_BZ d³k ε_b(k) Θ(μ − ε_b(k)).

The right-hand sides are the bulk number and band energy in volume V. The shape of the supercell and the value of M have dropped out of ⟨N⟩/V and ⟨E⟩/V.

Note 4, on the folding in a nearly-free-electron crystal.
The relabelling can be checked on a line with the weak potential U = u [exp(ibx) + exp(−ibx)], where b now denotes the primitive reciprocal vector, and a supercell of two periods. Keep the four plane waves θ + nb/2 with n = −2, −1, 0, 1. The potential couples waves whose n differ by two. The secular determinant of the supercell therefore splits into a factor for n = −2, 0 and a factor for n = −1, 1. These are the two-wave secular determinants of the primitive cell at k = θ and at k = θ + b/2. The supercell has no other levels in this basis.

Note 5, on "the momentum occupations".
Let p be a plane-wave vector available at twist θ, so p = θ + G. Write c_b(p) for the coefficient of the normalised wave p in the normalised Bloch orbital of band b whose wave vector is equivalent to p. The occupation of p per spin is

n(p) = Σ_b |c_b(p)|² Θ(μ − ε_b(p)).

Neither V nor θ appears separately in this expression. The occupation equals its bulk value at each available p off the Fermi surface, before any averaging. What the set of all twists adds is coverage: each p is available at exactly one twist.

Note 6, on the three-dimensional gas.
Set U = 0 and μ = ħ²kF²/(2m). In the extended zone the occupied wave vectors fill the sphere |k| < kF. Then

⟨N⟩ = V/(4π³) ∫₀^kF 4πk² dk = V kF³/(3π²),
⟨T⟩ = V/(4π³) ∫₀^kF 4πk² [ħ²k²/(2m)] dk = V ħ²kF⁵/(10π²m),

where T is the kinetic energy. The ratio is

⟨T⟩/⟨N⟩ = 3ħ²kF²/(10m),

which in Hartree atomic units reads 3kF²/10.

SECOND ROUTE: IMAGES IN REAL SPACE

Note 7, on replacing the step function.
This route uses no Bloch labels. It starts from the kernel K(r, r′; β) = ⟨r|exp(−βh)|r′⟩ of the infinite crystal. Here β > 0 is an auxiliary variable with the dimension of inverse energy; the electrons remain at zero temperature. If U ≥ U₀, the Feynman–Kac formula gives

0 ≤ K(r, r′; β) ≤ exp(−βU₀) (m/2πħ²β)^(3/2) exp(−m|r − r′|²/2ħ²β).

This Gaussian bound makes the lattice sums below absolutely convergent.

Note 8, on the kernel of a twisted cell.
Let φ be a function with twist θ, extended over all space by the twist condition. The function exp(−βh)φ solves ∂φ/∂β = −hφ and starts from φ. It keeps the twist, because h is invariant under the translations L. It is therefore also the evolution generated by h_θ, the Hamiltonian of the twisted cell. Cutting the integral over all space into supercells gives

∫_all d³r′ K(r, r′; β) φ(r′) = ∫_cell d³r′ [Σ_L exp(iθ·L) K(r, r′ + L; β)] φ(r′).

The bracket is the kernel K_θ(r, r′; β) of exp(−βh_θ). It consists of a direct term, L = 0, and images that carry twist phases.

Note 9, on what the average does.
The phases satisfy V/(2π)³ ∫_Z d³θ exp(iθ·L) = 1 for L = 0 and 0 for every other L. Absolute convergence permits averaging term by term, so

⟨K_θ(r, r′; β)⟩ = K(r, r′; β).

All images cancel and the direct term remains. For a free particle on a line with period a, put q = θa/2π and t = 2π²ħ²β/(ma²). The trace of the image formula becomes

Σ_i exp(−t(q + i)²) = √(π/t) Σ_l exp(−π²l²/t) cos(2πlq),

with i and l running over all integers. Averaging over −1/2 ≤ q < 1/2 leaves the l = 0 term, √(π/t).

Note 10, on returning to sharp filling.
Set r′ = r in the averaged kernel and integrate over the cell. The left side is the average of Σ_j exp(−βε_j(θ)) over the levels ε_j(θ) of h_θ. Let D_av(ε) be the mean number of these levels, per spin, with energy at most ε. Let D(ε) be the bulk counterpart, the integral over the cell of ⟨r|P(ε)|r⟩, where P(ε) projects onto energies of h up to ε. Then

∫ exp(−βε) dD_av(ε) = ∫ exp(−βε) dD(ε) for every β > 0.

Positive measures with equal, finite Laplace transforms are equal, so D_av = D. It follows that

⟨N⟩ = 2 ∫_{ε≤μ} dD(ε) and ⟨E⟩ = 2 ∫_{ε≤μ} ε dD(ε),

which are the bulk values.

Note 11, on the occupations by this route.
For a wave p = θ + G, the diagonal element of exp(−βh_θ) in the normalised plane wave is

w_θ(p; β) = (1/V) ∫_cell d³r ∫_cell d³r′ exp(−ip·(r − r′)) K_θ(r, r′; β).

Insert the image sum. Since exp(iθ·L) = exp(ip·L), the sum over L and the integral of r′ over the cell combine into one integral over all space:

w_θ(p; β) = (1/V) ∫_cell d³r ∫_all d³r′ exp(−ip·(r − r′)) K(r, r′; β).

The right side is the Laplace transform of the bulk spectral weight of p. By the same uniqueness theorem the spectral weights agree, and so do their parts below μ, which are the occupations n(p). The wave p is again taken off the Fermi surface.

Note 12, on the gas by this route.
For U = 0 the direct term is K(r, r; β) = (m/2πħ²β)^(3/2). Since ∫₀^∞ √ε exp(−βε) dε = (√π/2) β^(−3/2), the density of levels per spin is

dD/dε = V (m/2πħ²)^(3/2) (2/√π) √ε.

Integrating twice this density up to μ = ħ²kF²/(2m) returns ⟨N⟩ = V kF³/(3π²). The mean energy per electron is the ratio of ∫₀^μ ε^(3/2) dε to ∫₀^μ ε^(1/2) dε, which is 3μ/5 = 3ħ²kF²/(10m). The two routes agree.

READING THE LINE IN A SMALL CELL

Note 13, on "any size of cell".
Take the free-electron limit of a model fcc metal with an assumed cube edge a = 0.4 nm and an assumed 3 valence electrons per atom. The supercell is one cube with four atoms, so the bulk number is 12 electrons per cell. From kF³ = 3π² × 4z/a³, with z the electrons per atom, kF = 17.7 nm⁻¹ and μ = 11.9 eV. The bulk kinetic energy is 7.17 eV per electron.

At a twist (2π/a)(x, y, w) the filled orbitals are the integer triples (i₁, i₂, i₃) for which (x + i₁)² + (y + i₂)² + (w + i₃)² < s², where s = kF a/2π = 1.127. Counting them with two spins gives:

(x, y, w) | electrons N(θ) | T(θ)/N(θ) in eV
(0, 0, 0) | 14 | 8.06
(1/2, 0, 0) | 20 | 9.87
(1/2, 1/2, 0) | 8 | 4.70
(1/2, 1/2, 1/2) | 16 | 7.05

The counts lie on both sides of the bulk number. The theorem concerns their integral over Z, not any single row.

Note 14, on "all twists".
A finite grid is a different average. The eight twists with each component 0 or 1/2 comprise the four types in the table, with weights 1, 3, 3 and 1. Their mean count is 14.25, above the bulk number. The reason follows from the tiling: these eight twists, together with all vectors G, form the reciprocal lattice of a cube with twice the edge. The grid mean is thus one eighth of the count in that larger cube at zero twist, and it inherits that cube's finite-size error.

Note 15, on "energy per electron".
The bulk value is ⟨T⟩/⟨N⟩, and ⟨T/N⟩ is another quantity. A line of free electrons with cell length a and the same s shows the difference. Put d = s − 1, which lies between 0 and 1/2 here, and measure energy in units of ħ²(2π/a)²/(2m). For |q| < d there are three filled orbitals per spin, with mean energy q² + 2/3. For d < |q| < 1/2 there are two, with mean energy [q² + (1 − |q|)²]/2. Integration over q gives

⟨T/N⟩ = (1 + d + 3d²)/3, whereas ⟨T⟩/⟨N⟩ = s²/3 = (1 + 2d + d²)/3.

The first is smaller by d(1 − 2d)/3. The values are 0.392 and 0.424.

Note 16, on "below μ" as opposed to "the lowest N".
Suppose each twist receives the same number of electrons, equal to the bulk mean, in its lowest orbitals. Let f_c(b, k) be the resulting occupation per spin and f = Θ(μ − ε_b(k)) the grand-canonical one. The mean numbers agree, so the term with μ below adds nothing to the energy difference:

⟨E⟩_c − ⟨E⟩ = V/(4π³) Σ_b ∫_BZ d³k (ε_b(k) − μ)(f_c − f).

Where f = 1, both factors are negative or zero; where f = 0, both are positive or zero. The fixed-number average therefore never lies below the bulk energy. In the model cube it lies strictly above. At zero twist no level coincides with μ, so the count of 14 persists in a neighbourhood of that twist, while the fixed number is 12. There f_c and f differ over a finite volume of k-space.

WHAT EACH ROUTE ASSUMES

Both routes assume independent electrons, so that N and E are sums over occupied one-electron orbitals. Both use one μ for all twists, the full integral over Z, and a Fermi surface without volume. With a pair interaction the energy is no longer such a sum, and neither proof applies to it.

The first route assumes that the supercell lattice is a sublattice of the crystal lattice and that Bloch orbitals form a complete set. Its remaining steps are the tiling of k-space and the periodicity of ε_b(k).

The second route assumes that U is bounded and has the period of the supercell. It needs the Gaussian bound on the kernel, the orthogonality of the twist phases and the uniqueness of Laplace transforms. It does not need the primitive lattice, a band index or the tiling argument.